# Proper and improper piezoelectric constants of wurtzite, and which polarisation separates them

**Q.** You claim that wurtzite has two different constants called $e_{31}$ but a single $e_{33}$. A crystal has one polarisation. How can its strain derivative be two things?

**A.** Because two different quantities are differentiated. Put axis 3 along c, pointing from cation to anion along the axial bond. Let the strain displace points by $\mathbf r\to(1+\varepsilon)\mathbf r$, with the atoms inside the cell following the strain in some definite way. The improper constant is the derivative of the polarisation itself,

$$e^{\rm imp}_{31}=\frac{dP_3}{d\varepsilon_1},\qquad e^{\rm imp}_{33}=\frac{dP_3}{d\varepsilon_3}.$$

The proper constant describes a measurement. A film lies between two plates joined by a wire. Any contact potential is neglected, so that the macroscopic field is zero. The plates deform with the film and always cover the same crystal cells. If a charge $Q$ passes through the wire, then

$$e^{\rm prop}_{3j}=\frac1{A_0}\frac{dQ}{d\varepsilon_j},$$

where $A_0$ is the unstrained plate area.

**Q.** Then relate $Q$ to $P_3$ without assuming what you want.

**A.** Suppose the charge crossing a basal plane that moves with the crystal is $e\,dp$ per basal cell, with $e>0$. The film is uniform, so the same charge arrives beneath the upper plate. To keep the field zero, an equal charge runs through the wire from the upper plate to the lower one. Let $A$ now be the area of one basal cell. Polarisation is the dipole moment per volume. At fixed cell shape, charge $e\,dp$ carried through a cell of height $c$ changes its dipole by $e\,c\,dp$. If $p$ is counted from a state whose dipole vanishes at every cell shape, the cell has the dipole $e\,p\,c$ in the volume $Ac$, and

$$P_3=\frac{e\,p}{A},\qquad\text{hence}\qquad dQ_{\rm cell}=e\,dp=d(AP_3).$$

For $\varepsilon_1$ the area is $A=A_0(1+\varepsilon_1)$. The product rule, evaluated at zero strain, gives

$$e^{\rm prop}_{31}=\frac1{A_0}\left(A_0\frac{dP_3}{d\varepsilon_1}+P_3\frac{dA}{d\varepsilon_1}\right)=e^{\rm imp}_{31}+P_3 .$$

For $\varepsilon_3$ the basal area does not change, so $dA/d\varepsilon_3=0$ and

$$e^{\rm prop}_{33}=e^{\rm imp}_{33}.$$

**Q.** That rests on a number $p$ whose change is the transported charge. For point ions I accept it. For electrons spread over the crystal, show me that $p$ exists.

**A.** I take independent electrons in an insulator, described by localised orthonormal orbitals that move with the atoms. The position operator is diagonal in them, and the slow change of the orbitals' own shape is neglected. Let $x=R+\tau$ be the height in units of $c$, with $R$ an integer cell index and $\tau$ the orbital's place in the cell. Let $k$ be the phase per cell along c, so the Bloch matrix $H(k,\lambda)$ is periodic in $k$. The strain $\lambda(t)$ changes slowly.

Write an occupied state, apart from its dynamical phase, as $|n\rangle+|\delta n\rangle$, where $|n\rangle$ is an instantaneous eigenstate with its phase chosen so that $\langle n|\partial_\lambda n\rangle=0$. The Schrödinger equation to first order in $\dot\lambda$ is

$$i\hbar\dot\lambda|\partial_\lambda n\rangle=(H-E_n)|\delta n\rangle .$$

The time derivative of $\delta n$ is of second order and has been dropped. Project on an empty state $m$. Differentiating $\langle m|H|n\rangle=0$ gives $\langle m|\partial_\lambda n\rangle=-\langle m|\partial_\lambda H|n\rangle/(E_m-E_n)$, so

$$\langle m|\delta n\rangle=-\,i\hbar\dot\lambda\,\frac{\langle m|\partial_\lambda H|n\rangle}{(E_m-E_n)^2}.$$

The velocity is $\dot x=V/\hbar+\dot\tau$, where $V=i[H,x]=\partial_kH+i[H,\tau]$. Its zeroth-order part is $\partial_kE_n/\hbar$, which integrates to zero over the period of $k$. The first-order part is twice the real part of $V_{nm}\langle m|\delta n\rangle/\hbar$, summed over $m$. Occupied $m$ drop out of the total, because the terms $(n,m)$ and $(m,n)$ cancel. Since $2\,{\rm Re}(-iz)=2\,{\rm Im}\,z$, the displacement per unit strain at each $k$ is

$$\frac{dx}{d\lambda}=2\,{\rm Im}\sum_{n\,\rm occ}\sum_{m\,\rm empty}\frac{V_{nm}(\partial_\lambda H)_{mn}}{(E_m-E_n)^2}+\sum_{n\,\rm occ}\langle n|\partial_\lambda\tau|n\rangle. \tag{1}$$

**Q.** This is a current. You still need a function of the crystal's state whose derivative it is.

**A.** Differentiating $\langle n|H|m\rangle=0$ with respect to $k$ gives $\langle n|\partial_kH|m\rangle=-(E_m-E_n)\langle\partial_kn|m\rangle$. The commutator gives $\langle n|i[H,\tau]|m\rangle=-i(E_m-E_n)\tau_{nm}$. With the formula for $\langle m|\partial_\lambda n\rangle$ above, the energy denominators cancel and the first sum in (1) becomes

$$2\,{\rm Im}\sum_{n,m}\big[\langle\partial_kn|m\rangle+i\tau_{nm}\big]\langle m|\partial_\lambda n\rangle .$$

The sum over $m$ may be extended to all states, because the occupied–occupied terms cancel: orthonormality makes $\langle n'|\partial n\rangle$ anti-Hermitian. The $\tau$ part is then $2\,{\rm Re}\sum_n\langle n|\tau|\partial_\lambda n\rangle$. Together with the last term of (1) it is $\partial_\lambda\sum_n\langle n|\tau|n\rangle$. For the other part,

$$2\,{\rm Im}\langle\partial_kn|\partial_\lambda n\rangle=\partial_\lambda\big(i\langle n|\partial_kn\rangle\big)-\partial_k\big(i\langle n|\partial_\lambda n\rangle\big),$$

as follows by expanding the right side, where the mixed second derivatives cancel. In a gauge periodic in $k$ the last term integrates to zero. The averaged displacement is therefore $dX/d\lambda$, with

$$X=\sum_{n\,\rm occ}\int_0^{2\pi}\frac{dk}{2\pi}\big[i\langle n|\partial_kn\rangle+\langle n|\tau|n\rangle\big],$$

also averaged over the in-plane wave vector. $X$ is the sum of the heights of the Wannier centres. With ions of charge $Z_s$ at heights $z_s$, and two electrons per orbital state,

$$p=\sum_sZ_sz_s-2X .$$

**Q.** A different gauge phase, $e^{ikl}$ with integer $l$, shifts $X$ by an integer. So your $P_3$ is not unique, and neither is your correction.

**A.** Correct. Counting an ion in the next cell also shifts $p$ by an integer. Thus $P_3$ is defined up to $ne/A$. Follow such a shift through the derivative:

$$P_3\to P_3+\frac{ne}{A},\qquad e^{\rm imp}_{31}\to e^{\rm imp}_{31}+ne\,\frac{d}{d\varepsilon_1}\frac1A=e^{\rm imp}_{31}-\frac{ne}{A}.$$

The sum $e^{\rm imp}_{31}+P_3$ is unchanged. The proper constant has no branch ambiguity, while the improper $e_{31}$ has no value until a branch is named. Under $\varepsilon_3$ the quantum $e/A$ is constant, so $e_{33}$ is free of the ambiguity in both senses.

**Q.** People quote the spontaneous polarisation of wurtzite relative to zinc blende. May I insert that value?

**A.** Yes, if the same polarisation has been differentiated. The two references can be worked out for a III–V crystal with ionic charges 3 and 5 and eight valence electrons per anion. If the electron centres are balanced about each anion, the anion and its electrons carry $5-8=-3$. Wurtzite has two cation–anion pairs per cell, each anion lying $uc$ above its cation, so

$$p=-3(2u)+3=3-6u .$$

The added 3 is an allowed integer. It makes the planar hexagonal crystal, $u=1/2$, the zero. Its mirror plane reverses $P_3$, in agreement with this choice.

Zinc blende along [111] has three pairs in its hexagonal cell, each with $u=1/4$, and $p=-9/4+3=3/4$. There the balance is required by symmetry, since the tetrahedral site admits no preferred vector. In wurtzite it is approximate. The polarisation measured from zinc blende is thus

$$P^{\rm zb}_3=\frac{e}{A}\left(p-\frac34\right).$$

The reference here is a fixed charge $3e/4$ per basal cell, and the cell deforms with the wurtzite crystal. It is not the polarisation of a zinc-blende crystal strained in the same way, which is itself piezoelectric along [111]. Subtracting a constant from $p$ leaves $d(AP_3)$ unchanged, so the relation survives. If the reference polarisation is instead frozen at its unstrained value $P_{\rm ref}$, the derivative is still that of the formal polarisation, and

$$e^{\rm prop}_{31}-\big(e^{\rm imp}_{31}+P_3-P_{\rm ref}\big)=P_{\rm ref}.$$

The relation then fails by the whole reference.

**Q.** I distrust an argument built on one area. Does a full tensor treatment give the same answer, and what becomes of shear?

**A.** Let $\mathbf a_\alpha$ be the cell vectors, $\Omega$ the volume, and $p_\alpha$ now the charge coordinates with $e$ included:

$$P_i=\frac1\Omega\sum_\alpha p_\alpha a_{\alpha i}.$$

The proper response keeps the change of the $p_\alpha$, which is the charge crossing the moving cell faces:

$$e^{\rm prop}_{ijk}=\frac1\Omega\sum_\alpha\frac{\partial p_\alpha}{\partial\varepsilon_{jk}}a_{\alpha i}.$$

At zero strain $\partial\Omega/\partial\varepsilon_{jk}=\Omega\delta_{jk}$ and $\partial a_{\alpha i}/\partial\varepsilon_{jk}=\delta_{ij}a_{\alpha k}$. Differentiating all three factors of $P_i$ gives

$$\frac{\partial P_i}{\partial\varepsilon_{jk}}=-\delta_{jk}P_i+e^{\rm prop}_{ijk}+\delta_{ij}P_k,$$

and therefore

$$e^{\rm prop}_{ijk}=e^{\rm imp}_{ijk}+\delta_{jk}P_i-\delta_{ij}P_k .$$

For $i=3$, $j=k=1$ this adds $P_3$. For $i=j=k=3$ it adds $P_3-P_3=0$: stretching along c dilutes the dipole in a larger volume but lengthens it by the same factor. For a random triclinic cell, finite differences agree with all 27 components to $5\times10^{-10}$ in the cell's dimensionless units.

Shear shows a further difference. The displacement $u_1=\varepsilon_{13}x_3$ has $i=j=1$, $k=3$, and the proper response is the improper one minus $P_3$. The displacement $u_3=\varepsilon_{31}x_1$ gives no difference. A symmetric shear $\varepsilon_{13}=\varepsilon_{31}=\gamma/2$ therefore yields $-P_3/2$ per unit $\gamma$. A rigid rotation, $u_1=\omega x_3$ and $u_3=-\omega x_1$, turns the polarisation and gives $dP_1=\omega P_3$. The proper formula subtracts $\omega P_3$ and leaves no current, as it must.

**Q.** Films are strained biaxially. Is the correction then still $P_3$?

**A.** With $\varepsilon_1=\varepsilon_2=\eta$ the area is $A_0(1+\eta)^2$, so $dA/d\eta=2A_0$ and

$$2e^{\rm prop}_{31}=2e^{\rm imp}_{31}+2P_3 .$$

A uniaxial $\varepsilon_1$ also contains the distortion $\varepsilon_1-\varepsilon_2$, which can push atoms sideways. Every atomic site has a threefold axis along c. A linear response of $P_3$ to an in-plane displacement would single out an in-plane direction, which that axis forbids. The distortion itself contributes nothing at first order for the same reason.

**Q.** Now give me numbers in which the two sides are not the same formula used twice.

**A.** I use a nearest-neighbour tight-binding crystal with one s and three p orbitals per atom. The geometry is roughly that of GaN: $a=0.319$ nm, $c=0.519$ nm, $u=0.377$. The s and p levels are 1.2 and 9.0 eV on the cation, $-12.0$ and 0.0 eV on the anion. The couplings ss, sp, pp$\sigma$ and pp$\pi$ are $-1.2$, 2.4, 4.0 and $-1.0$ eV at a bond length of 0.195 nm and scale as its inverse square. The internal coordinate follows $du=0.08(\varepsilon_1+\varepsilon_2)-0.16\,\varepsilon_3$. These are round choices, and the resulting gap is 3.45 eV.

The basal area is 0.08813 nm², so $e/A=1.818$ C/m². The Wannier centres give $p=0.7416$, close to $3-6u=0.738$, and

$$P_3=0.7416\times1.818=1.348\ \text{C/m}^2 .$$

The same calculation gives $p=0.75002$ for zinc blende and zero for the planar crystal.

The improper constants come from Wannier centres of strained cells. The proper ones come from the current (1) at the unstrained cell. In C/m²:

| | improper | proper |
|---|---:|---:|
| $e_{31}$, formal $P_3$ | −1.519 | −0.171 |
| $e_{31}$, $P_3$ from zinc blende | −0.155 | −0.171 |
| $e_{33}$ | 0.327 | 0.327 |

The first row differs by 1.348, the formal polarisation. The second differs by $-0.015$, the polarisation from zinc blende. With a frozen reference the mismatch is 1.364, which is $0.75\,e/A$. Uniaxial and biaxial strain give the same improper $e_{31}$.

**Q.** Equation (1) came from perturbation theory. Did you ever let the electrons move?

**A.** Yes, for a slow ramp to 4 % biaxial strain, averaged over one in-plane wave vector and its time-reversed partner. Solving the time-dependent Schrödinger equation moves the occupied charge by 0.036654 in units of $c$, summed over the occupied orbital states. The shift of the Wannier centres is also 0.036654.

**Q.** What does the distinction do to a measured charge?

**A.** Take a 1000 nm film stretched by $10^{-3}$ in both in-plane directions. Free to relax along c, it contracts by about half as much, $\varepsilon_3=-5\times10^{-4}$. The charge through the wire per unit area is

$$q=2(-0.1705)(10^{-3})+(0.3269)(-5\times10^{-4})=-5.0\times10^{-4}\ \text{C/m}^2,$$

which is $-0.050$ µC/cm². The Wannier centres of the strained film also give $-0.050$. Inserting the improper constant of the formal polarisation gives

$$2(-1.5187)(10^{-3})-1.63\times10^{-4}=-3.20\times10^{-3}\ \text{C/m}^2=-0.320\ \text{µC/cm}^2,$$

more than six times too large in magnitude. The excess is $-2P_3\eta=-0.270$ µC/cm². The formal polarisation really does fall by 0.320 µC/cm², but most of that is the same charge per cell spread over a larger cell. It does not pass through the wire.

**Q.** Would you trust $-0.05$ µC/cm² for a real GaN film?

**A.** No. The small value is a difference of large parts. With the atoms held at fixed reduced positions, the proper $e_{31}$ and $e_{33}$ are 0.592 and $-1.198$ C/m². The motion of the two anions adds, through $c\,dp/dz=-2.622$ for each,

$$2(-2.622)(0.08)(1.818)=-0.763,\qquad2(-2.622)(-0.16)(1.818)=1.525\ \text{C/m}^2 .$$

A 25 % change in this internal motion alters the film's charge by 0.057 µC/cm², more than the charge itself. Weakening the motion by that much would reverse its sign. Dipoles between s and p orbitals on the same atom, absent from the model, would contribute about $-0.077$ µC/cm² for rough dipole lengths of 0.08 nm on the cation and 0.04 nm on the anion. The second-order strain term is only $3\times10^{-5}$ µC/cm². Thermal expansion over 100 K, with rough coefficients $5\times10^{-6}$ and $3\times10^{-6}$ K⁻¹ along a and c, gives $-0.007$ µC/cm². That excludes any change of polarisation with temperature at fixed strain.

When the couplings or the internal motion are changed, the separation between the two values of $e_{31}$ for the formal polarisation is much firmer than either value. The same on-site dipoles change $P_3$ by $-0.0012$ C/m², about 0.1 % of the formal value, though about 8 % of the small polarisation from zinc blende. That small polarisation is itself sensitive to the geometry: changing $u$ by 0.001 shifts it by about 0.010 C/m², more than half its size.

Published constants for real GaN scatter widely, and the model's values are not a prediction for that material. The lattice parameters and gap are close to the real ones. The assumption a real film readily breaks is that it contains no mobile charge. If the wire is cut before straining, no charge flows and the field changes by

$$|E|=\frac{|q|}{\epsilon_0\epsilon_r}=0.057\ \text{MV/cm}$$

for a rough $\epsilon_r=10$. This is 2 % of a rough breakdown field of 3 MV/cm, but across 1000 nm it amounts to 5.7 V. The drop reaches the gap divided by $e$ at about 600 nm, beyond which the valence edge at one face lies above the conduction edge at the other. Moreover, $q/e$ is about $3\times10^{11}$ cm⁻², or $3\times10^{15}$ cm⁻³ over the thickness. Unintentional doping of roughly $10^{16}$ cm⁻³ supplies more than that, and can screen most of the open-circuit voltage: a depletion layer about 300 nm thick leaves roughly 0.9 V of the 5.7 V, although the field at the depleted face is not reduced.

**Q.** Is there any arrangement in which the improper constant is the measured one?

**A.** Suppose the plate has a fixed area $S$ and the film slides beneath it as it stretches. If the plate alone compensates the bound charge under it, its charge has magnitude $SP_3$, and the change per area is $dP_3$. The value of $P_3$ that counts is then set by the charge bound at that particular surface, so the reading depends on how the surface is terminated. A reconstructed surface can shift this value by a fraction of $e/A$, not only by whole multiples: removing one cation in four from a cation-terminated upper face, with the surface still insulating and eight valence electrons per anion, lowers it by $0.75\,e/A$; the same vacancy on a cation-terminated lower face raises it by that amount. With plates that follow the material, the number of cells and the termination are fixed, and the proper constant applies. Both cases need an insulating gap throughout the strain: if the gap closes, the fixed division into occupied and empty bands used in (1) is lost, and the transported charge need no longer follow from $p$. The remaining values are in the numerical output.

## Calculated quantities

```
lattice a, c (rough): 0.319, 0.519 nm; u = 0.377
du/d(strain 1,2,3): 0.08, 0.08, -0.16
on-site s,p cation: 1.2, 9.0 eV
on-site s,p anion: -12.0, 0.0 eV
ss, sp, pp-sigma, pp-pi: -1.2, 2.4, 4.0, -1.0 eV
bond length for these couplings: 0.195 nm, scaling 1/d^2
k mesh: 7 x 7 x 16; model gap: 3.45 eV
basal cell area: 0.08813 nm2
polarisation quantum e/A: 1.8180 C/m2
p = A P3/e, wurtzite: 0.74157
change of p with 9 x 9 mesh: -1.1e-05
p, planar hexagonal crystal: 0.0e+00 (magnitude)
p, zinc blende along [111]: 0.75002
formal P3: 1.3482 C/m2
zinc-blende reference polarisation: 1.3635 C/m2
P3 from zinc blende: -0.0153 C/m2
e31 improper, formal P3: -1.5187 C/m2
e31 improper, uniaxial strain: -1.5187 C/m2
e31 improper, P3 from zinc blende: -0.1552 C/m2
e31 proper, from current: -0.1705 C/m2
e31 proper - improper (formal): 1.3482 C/m2
e31 proper - improper (zinc blende): -0.0153 C/m2
e33 improper: 0.3269 C/m2
e33 proper, from current: 0.3269 C/m2
clamped-ion proper e31, e33: 0.5921, -1.1984 C/m2
error with frozen reference: 1.3635 C/m2
largest error, 27 tensor components: 4.7e-10
c dp/dy, c dp/dz of one anion: 6.4e-06 (mag.), -2.622
ramp to biaxial strain 0.04, pair of k-strings, shift in c:
  real time 0.036654, Berry phase 0.036654
film: 1000 nm, in-plane strain 1.0e-03, axial -5.0e-04
wire charge, finite strain: -0.0504 uC/cm2
wire charge, linear proper constants: -0.0505 uC/cm2
wrong charge, improper constants: -0.3201 uC/cm2
actual change of formal P3: -0.3196 uC/cm2
neglected second-order strain: 0.00003 uC/cm2
25 % of internal-strain part: -0.0572 uC/cm2
on-site dipoles, wire charge: -0.0769 uC/cm2
on-site dipoles, P3: -0.0012 C/m2
rough s-p dipole lengths: cation 0.08 nm, anion 0.04 nm
rough expansion a, c: 5e-06, 3e-06 1/K
thermal expansion over 100 K: -0.0072 uC/cm2
rough relative permittivity: 10
open-circuit field: 0.057 MV/cm; rough breakdown 3 MV/cm
open-circuit voltage over film: 5.69 V
thickness where voltage equals gap/e: 605 nm
```
